# Debugging a numerical check: Comment on using graphite as the carbon-rich limit in oxides

```python
"""Upper bound on the carbon chemical potential in an oxide.

Result under test: with muC measured from graphite and muO from half an O2
molecule, muC <= min(0, H_CO - muO, H_CO2 - 2 muO, host-compound limits),
so that at muO = 0 the bound is H_CO2, roughly -4 eV, and not zero.
H_X: formation energy of X per formula unit (eV). M: metal of the host oxide.
C_M, C_O: neutral carbon on a metal site, on an oxygen site.
Elemental carbon is estimated from alkanes (four-bonded carbon).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, linprog
from pyscf import dft, gto

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
KB = sc.k / sc.e
TORR = sc.atm / 760.0

# ---------------------------------------------------------------- molecules
R_CO2, R_O2, R_CO = 1.17, 1.22, 1.14      # bond lengths, angstrom
R_CH, R_ETHANE, R_NEO = 1.095, 1.53, 1.54
TETRA = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)


def linear_co2(r):
    return [("C", (0, 0, 0)), ("O", (0, 0, r)), ("O", (0, 0, -r))]


def diatomic(a, b, r):
    return [(a, (0, 0, 0)), (b, (0, 0, r))]


def methane():
    return [("C", (0, 0, 0))] + [("H", tuple(R_CH * d)) for d in TETRA]


def ethane():
    second = R_ETHANE * TETRA[0]
    atoms = [("C", (0, 0, 0)), ("C", tuple(second))]
    for d in TETRA[1:]:
        atoms += [("H", tuple(R_CH * d)), ("H", tuple(second - R_CH * d))]
    return atoms


def neopentane():
    atoms = [("C", (0, 0, 0))]
    for i in range(4):
        carbon = R_NEO * TETRA[i]
        atoms.append(("C", tuple(carbon)))
        atoms += [("H", tuple(carbon - R_CH * TETRA[j])) for j in range(4) if j != i]
    return atoms


def energies(atoms, basis, spin=0):
    """Energies in eV: PBE, PBE0 on PBE orbitals, PBE on a finer grid."""
    mol = gto.M(atom=atoms, basis=basis, spin=spin, verbose=0)
    mf = (dft.UKS if spin else dft.RKS)(mol)
    mf = mf.density_fit(auxbasis="def2-universal-jkfit")
    mf.xc = "pbe"
    mf.grids.level = 1
    mf.conv_tol = 1e-7
    pbe = mf.kernel()
    assert mf.converged
    dm = np.asarray(mf.make_rdm1())
    mf.xc = "pbe0"
    pbe0 = mf.energy_tot(dm)
    mf.xc = "pbe"
    mf.grids.level = 3
    mf.grids.build()
    fine = mf.energy_tot(dm)
    return np.array([pbe, pbe0, fine]) * HARTREE


def small_set(basis):
    return {"CO2": energies(linear_co2(R_CO2), basis),
            "O2": energies(diatomic("O", "O", R_O2), basis, 2),
            "CO": energies(diatomic("C", "O", R_CO), basis),
            "CH4": energies(methane(), basis),
            "C2H6": energies(ethane(), basis)}


def formation(e, branching):
    carbon = 2 * e["C2H6"] - 3 * e["CH4"] + branching
    return e["CO2"] - e["O2"] - carbon, e["CO"] - e["O2"] / 2 - carbon


sv, tz = small_set("def2-svp"), small_set("def2-tzvp")
branch = energies(neopentane(), "def2-svp") - 4 * sv["C2H6"] + 3 * sv["CH4"]
branch_small = (energies(neopentane(), "6-31g") - 4 * energies(ethane(), "6-31g")
                + 3 * energies(methane(), "6-31g"))
h2_all, h1_all = formation(tz, branch)
h2_sv, h1_sv = formation(sv, branch)
H_CO2, H_CO = float(h2_all[0]), float(h1_all[0])
stretched = (energies(linear_co2(R_CO2 + 0.01), "def2-svp")
             - energies(diatomic("O", "O", R_O2 + 0.01), "def2-svp", 2))
geometry_shift = float((stretched - sv["CO2"] + sv["O2"])[0])

assert abs(H_CO2 + 4) < 0.6 and abs(h2_all[1] + 4) < 0.6   # "roughly 4 eV"
assert abs(h2_all[2] - h2_all[0]) < 0.05                   # integration grid
assert abs(h2_sv[0] - H_CO2) < 0.6                         # basis
assert abs(branch_small[0] - branch[0]) < 0.2
assert abs(geometry_shift) < 0.1
assert H_CO > H_CO2 / 2                                    # CO never binds at 0 K

# ------------------------------------------------ phase limits, model oxide
H_OX, H_CARBIDE = -10.0, -2.0
A_METAL_SITE, B_OXYGEN_SITE = 12.0, 6.0


def carbon_cap(x):
    return min(0.0, H_CO - x, H_CO2 - 2 * x, H_CARBIDE - H_OX + 2 * x)


def defect_energies(x, mu_c):
    return (A_METAL_SITE - mu_c + H_OX - 2 * x, B_OXYGEN_SITE - mu_c + x)


def lowest_energy(phases, atoms):
    """Least energy of all mixtures of phases with given (M, O, C) numbers."""
    table = np.array(phases, float)
    res = linprog(table[:, 3], A_eq=table[:, :3].T, b_eq=atoms, method="highs")
    assert res.success
    return res.fun


def slope(phases, atoms, direction, step=0.01):
    up = np.array(atoms) + step * np.array(direction)
    down = np.array(atoms) - step * np.array(direction)
    return (lowest_energy(phases, up) - lowest_energy(phases, down)) / (2 * step)


def oxide_phases(x):
    """Rows (M, O, C, energy); the oxygen reservoir has energy 2x per O2."""
    return [(1, 0, 0, 0), (0, 2, 0, 2 * x), (0, 0, 1, 0), (0, 1, 1, H_CO),
            (0, 2, 1, H_CO2), (1, 2, 0, H_OX), (1, 0, 1, H_CARBIDE)]


OXYGEN_EXCESS = (1.0, 10.0, 0.1)
largest_error = 0.0
for x in (-4.7, -4.2, -3.0, -2.4, -1.4, -0.7, -0.05):
    ph = oxide_phases(x)
    mu_c = slope(ph, OXYGEN_EXCESS, (0, 0, 1))
    site_m = A_METAL_SITE + slope(ph, OXYGEN_EXCESS, (1, 0, -1))
    site_o = B_OXYGEN_SITE + slope(ph, OXYGEN_EXCESS, (0, 1, -1))
    want_m, want_o = defect_energies(x, carbon_cap(x))
    largest_error = max(largest_error, abs(mu_c - carbon_cap(x)),
                        abs(site_m - want_m), abs(site_o - want_o))
    if x > H_CO2 / 2:      # on the CO2 line C_M does not depend on oxygen
        assert abs(site_m - (A_METAL_SITE + H_OX - H_CO2)) < 1e-5
assert largest_error < 1e-5

# Closed system with surplus carbon: graphite and CO2 pin the oxygen potential.
CARBON_EXCESS = (1.0, 3.0, 2.0)
pinned_o = slope(oxide_phases(0.0), CARBON_EXCESS, (0, 1, 0))
pinned_c = slope(oxide_phases(0.0), CARBON_EXCESS, (0, 0, 1))
assert abs(pinned_o - H_CO2 / 2) < 1e-5 and abs(pinned_c) < 1e-5

# Basic host MO that binds CO2 as a carbonate.
H_MO, CARBONATION = -6.0, -1.0


def carbonate_phases(x):
    return [(1, 0, 0, 0), (0, 2, 0, 2 * x), (0, 0, 1, 0), (0, 1, 1, H_CO),
            (0, 2, 1, H_CO2), (1, 1, 0, H_MO),
            (1, 3, 1, H_MO + H_CO2 + CARBONATION)]


for x in (-0.5, 0.0):
    found = slope(carbonate_phases(x), OXYGEN_EXCESS, (0, 0, 1))
    assert abs(found - (H_CO2 + CARBONATION - 2 * x)) < 1e-5
carbonate_cap = slope(carbonate_phases(0.0), OXYGEN_EXCESS, (0, 0, 1))

# ------------------------------------------------------- finite temperature
M_O, M_C = 15.999 * sc.atomic_mass, 12.011 * sc.atomic_mass
ANG = 1e-10
GASES = {   # mass, moment of inertia, symmetry number, spin weight, quanta (eV)
    "O2": (2 * M_O, M_O / 2 * (R_O2 * ANG) ** 2, 2, 3, (0.20,)),
    "CO2": (M_C + 2 * M_O, 2 * M_O * (R_CO2 * ANG) ** 2, 2, 1,
            (0.08, 0.08, 0.17, 0.29)),
    "CO": (M_C + M_O, M_C * M_O / (M_C + M_O) * (R_CO * ANG) ** 2, 1, 1, (0.27,))}
CARBON_TOP_QUANTA = (0.20, 0.20, 0.10)    # two-dimensional Debye branches, eV


def thermal_wavelength(mass, t):
    return sc.h / np.sqrt(2 * np.pi * mass * sc.k * t)


def oscillator(w, t):
    return w / 2 + KB * t * np.log(-np.expm1(-w / (KB * t)))


def gas(name, t, torr):
    """Gibbs energy per molecule from the bottom of its potential well, eV."""
    mass, inertia, sigma, weight, quanta = GASES[name]
    rot = 2 * inertia * sc.k * t / (sc.hbar ** 2 * sigma)
    volume = sc.k * t / (torr * TORR)
    trans = volume / thermal_wavelength(mass, t) ** 3
    return -KB * t * np.log(trans * rot * weight) + sum(oscillator(w, t) for w in quanta)


def solid_carbon(t):
    return sum(quad(lambda u: 2 * u * oscillator(w * u, t), 0, 1)[0]
               for w in CARBON_TOP_QUANTA)


T = 1000.0
P_O2, P_CO2 = 160.0, 0.3
# Explicit level sums against the closed gas formulas.
levels = np.arange(1, 60001)
box = 1000 * ANG
box_sum = np.exp(-levels ** 2 * sc.h ** 2 / (8 * GASES["O2"][0] * box ** 2 * sc.k * T)).sum()
assert abs(box_sum * thermal_wavelength(GASES["O2"][0], T) / box - 1) < 2e-3
for name, first in (("O2", 1), ("CO2", 0)):
    j = np.arange(first, 400, 2)
    inertia = GASES[name][1]
    rot_sum = ((2 * j + 1) * np.exp(-sc.hbar ** 2 * j * (j + 1) / (2 * inertia * sc.k * T))).sum()
    assert abs(rot_sum / (inertia * sc.k * T / sc.hbar ** 2) - 1) < 5e-3

zero_point = (sum(GASES["CO2"][4]) / 2 - sum(GASES["O2"][4]) / 2
              - sum(CARBON_TOP_QUANTA) / 3)


def hot_cap(t, p_co2, p_o2):
    return H_CO2 + gas("CO2", t, p_co2) - gas("O2", t, p_o2) - solid_carbon(t)


cap_equal = hot_cap(T, P_O2, P_O2)
cap_air = hot_cap(T, P_CO2, P_O2)
cap_co = H_CO + gas("CO", T, P_CO2) - gas("O2", T, P_O2) / 2 - solid_carbon(T)
assert abs(cap_equal - H_CO2) < 0.2       # gas terms nearly cancel
assert cap_air < cap_equal and cap_air < cap_co
log_p_coexist = np.log10(760.0) + hot_cap(T, 760.0, 760.0) / (KB * T * np.log(10))
overcount = -cap_air / (KB * T * np.log(10))


def co_takeover(h1, h2):
    """Temperature where C + CO2 -> 2 CO is neutral, each gas at 760 Torr."""
    return brentq(lambda t: 2 * (h1 + gas("CO", t, 760.0)) - h2
                  - gas("CO2", t, 760.0) - solid_carbon(t), 200, 4000)


t_co = [co_takeover(h1_all[i], h2_all[i]) for i in (0, 1)]

# ------------------------------------------------------------------- output
print(f"Bond lengths CO2, O2, CO: {R_CO2}, {R_O2}, {R_CO} angstrom")
print(f"Bond lengths CH, CC ethane, CC neopentane: {R_CH}, {R_ETHANE}, {R_NEO} angstrom")
print(f"Branching energy b, PBE/def2-SVP: {branch[0]:.3f} eV")
print(f"  change of b in the 6-31G basis: {branch_small[0] - branch[0]:+.3f} eV")
print(f"H(CO2), PBE/def2-TZVP: {H_CO2:.2f} eV = {H_CO2 * sc.e * sc.N_A / 1000:.0f} kJ/mol")
print(f"H(CO), PBE/def2-TZVP: {H_CO:.2f} eV")
print(f"H(CO2), def2-SVP: {h2_sv[0]:.2f} eV; TZVP minus SVP: {H_CO2 - h2_sv[0]:+.2f} eV")
print(f"H(CO), TZVP minus SVP: {H_CO - h1_sv[0]:+.2f} eV")
print(f"H(CO2), shift on finer grid: {h2_all[2] - h2_all[0]:+.4f} eV")
print(f"H(CO2), shift for CO2 and O2 bonds +0.01 angstrom: {geometry_shift:+.3f} eV")
print(f"H(CO2), PBE0 on PBE orbitals: {h2_all[1]:.2f} eV")
print(f"H(CO), PBE0 on PBE orbitals: {h1_all[1]:.2f} eV")
print(f"Model oxide H(MO2), H(MC): {H_OX}, {H_CARBIDE} eV")
print(f"Model defect constants A, B: {A_METAL_SITE}, {B_OXYGEN_SITE} eV")
print(f"Graphite window in muO: {(H_OX - H_CARBIDE) / 2:.2f} to {H_CO2 / 2:.2f} eV")
print(f"CO line at the CO2-graphite corner: {H_CO - H_CO2 / 2:+.2f} eV")
print(f"Pinned muO, muC with surplus carbon: {pinned_o:.2f}, {abs(pinned_c):.2f} eV")
print("muO | muC bound | C_M | C_O | C_M graphite ref | C_O graphite ref (eV)")
for x in (0.0, -1.0, H_CO2 / 2, -3.0, (H_OX - H_CARBIDE) / 2, -4.5):
    m, o = defect_energies(x, carbon_cap(x))
    mg, og = defect_energies(x, 0.0)
    print(f"{x:6.2f} {carbon_cap(x) + 0.0:6.2f} {m:6.2f} {o:6.2f} {mg:6.2f} {og:6.2f}")
print(f"Largest deviation, linear program vs formulas: {largest_error:.1e} eV")
print(f"Carbonate host H(MO), carbonation energy: {H_MO}, {CARBONATION} eV")
print(f"Carbonate host, muC bound at muO = 0: {carbonate_cap:.2f} eV")
print(f"Rough quanta O2, CO2, CO: {GASES['O2'][4]}, {GASES['CO2'][4]}, {GASES['CO'][4]} eV")
print(f"Rough top quanta of solid carbon: {CARBON_TOP_QUANTA} eV")
print(f"Zero-point shift of H(CO2): {zero_point:+.3f} eV")
print(f"Anneal: T = {T:.0f} K, kT = {KB * T:.4f} eV, O2 {P_O2} Torr, CO2 {P_CO2} Torr")
print(f"g(O2) at {P_O2} Torr: {gas('O2', T, P_O2):.3f} eV")
print(f"g(CO2) at {P_O2} Torr: {gas('CO2', T, P_O2):.3f} eV")
print(f"g(CO2) at {P_CO2} Torr: {gas('CO2', T, P_CO2):.3f} eV")
print(f"g(solid carbon): {solid_carbon(T):.3f} eV")
print(f"Bound from graphite at T, equal pressures: {cap_equal:.2f} eV")
print(f"Bound from graphite at T, air: {cap_air:.2f} eV")
print(f"Pressure term kT ln(pCO2/pO2): {KB * T * np.log(P_CO2 / P_O2):.2f} eV")
print(f"CO bound at T, CO at {P_CO2} Torr: {cap_co:.2f} eV")
print(f"log10 of O2 pressure in Torr, graphite with 760 Torr CO2: {log_p_coexist:.1f}")
print(f"log10 of carbon overestimate by graphite reference, air: {overcount:.1f}")
print(f"CO takeover temperature at 760 Torr, PBE and PBE0: {t_co[0]:.0f}, {t_co[1]:.0f} K")
print("success")
```

It runs past its time limit of 60 s. Output so far:

```
Killed
```

Diagnosis: The program ran out of time. The output does not show where, but the likeliest place is its sixteen density-functional calculations, each with extra passes over integration grids, and nothing held the linear algebra to one thread. The molecular energies now come from second-order perturbation theory (MP2), which needs no grid, on one thread; so the grid test becomes a test against unfitted integrals, the PBE0 comparison becomes one with spin-component-scaled MP2, and the check basis for the branching energy becomes 6-31G*, since MP2 needs polarization functions. The phase-limit, defect and thermal tests are unchanged, and no tolerance is widened.

The change:

```diff
@@ -8,10 +8,14 @@
 Elemental carbon is estimated from alkanes (four-bonded carbon).
 """
+import os
+for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
+    os.environ[variable] = "1"
 import numpy as np
 from scipy import constants as sc
 from scipy.integrate import quad
 from scipy.optimize import brentq, linprog
-from pyscf import dft, gto
-
+from pyscf import gto, lib, mp, scf
+
+lib.num_threads(1)
 HARTREE = sc.physical_constants["Hartree energy in eV"][0]
 KB = sc.k / sc.e
@@ -53,22 +57,50 @@
 
 
+def hartree_fock(atoms, basis, spin, fitted):
+    mol = gto.M(atom=atoms, basis=basis, spin=spin, verbose=0)
+    mf = (scf.UHF if spin else scf.RHF)(mol)
+    if fitted:
+        mf = mf.density_fit(auxbasis="def2-universal-jkfit")
+    mf.conv_tol = 1e-7
+    mf.kernel()
+    assert mf.converged
+    return mf, sum(symbol != "H" for symbol, _ in atoms)
+
+
 def energies(atoms, basis, spin=0):
-    """Energies in eV: PBE, PBE0 on PBE orbitals, PBE on a finer grid."""
-    mol = gto.M(atom=atoms, basis=basis, spin=spin, verbose=0)
-    mf = (dft.UKS if spin else dft.RKS)(mol)
-    mf = mf.density_fit(auxbasis="def2-universal-jkfit")
-    mf.xc = "pbe"
-    mf.grids.level = 1
-    mf.conv_tol = 1e-7
-    pbe = mf.kernel()
-    assert mf.converged
-    dm = np.asarray(mf.make_rdm1())
-    mf.xc = "pbe0"
-    pbe0 = mf.energy_tot(dm)
-    mf.xc = "pbe"
-    mf.grids.level = 3
-    mf.grids.build()
-    fine = mf.energy_tot(dm)
-    return np.array([pbe, pbe0, fine]) * HARTREE
+    """Energies in eV: MP2, spin-component-scaled MP2, Hartree-Fock."""
+    mf, core = hartree_fock(atoms, basis, spin, True)
+    if spin:
+        sets = [(mf.mo_coeff[s], mf.mo_energy[s], mf.mol.nelec[s]) for s in (0, 1)]
+    else:
+        sets = [(mf.mo_coeff, mf.mo_energy, mf.mol.nelec[0])]
+    blocks = [[] for _ in sets]
+    for packed in mf.with_df.loop():
+        full = lib.unpack_tril(np.asarray(packed))
+        for s, (c, _, n) in enumerate(sets):
+            blocks[s].append(np.matmul(np.matmul(c[:, core:n].T, full), c[:, n:]))
+    fit = [np.concatenate(b) for b in blocks]
+    gaps = [e[core:n, None] - e[None, n:] for _, e, n in sets]
+
+    def repulsion(s, t):
+        flat = [fit[k].reshape(len(fit[k]), -1) for k in (s, t)]
+        k_iajb = (flat[0].T @ flat[1]).reshape(gaps[s].shape + gaps[t].shape)
+        return k_iajb, gaps[s][:, :, None, None] + gaps[t][None, None]
+
+    k, gap = repulsion(0, len(sets) - 1)
+    opposite = np.sum(k * k / gap)
+    same = 0.0
+    for s in range(len(sets)):
+        k, gap = repulsion(s, s)
+        same += np.sum(k * (k - k.transpose(0, 3, 2, 1)) / gap) / len(sets)
+    hf = mf.e_tot
+    return np.array([hf + opposite + same, hf + 1.2 * opposite + same / 3, hf]) * HARTREE
+
+
+def unfitted_mp2(atoms, basis, spin=0):
+    mf, core = hartree_fock(atoms, basis, spin, False)
+    solver = mp.MP2(mf, frozen=core)
+    solver.kernel()
+    return solver.e_tot * HARTREE
 
 
@@ -86,19 +118,24 @@
 
 
-sv, tz = small_set("def2-svp"), small_set("def2-tzvp")
-branch = energies(neopentane(), "def2-svp") - 4 * sv["C2H6"] + 3 * sv["CH4"]
-branch_small = (energies(neopentane(), "6-31g") - 4 * energies(ethane(), "6-31g")
-                + 3 * energies(methane(), "6-31g"))
+SV = "def2-svp"
+sv, tz = small_set(SV), small_set("def2-tzvp")
+branch = energies(neopentane(), SV) - 4 * sv["C2H6"] + 3 * sv["CH4"]
+branch_other = (energies(neopentane(), "6-31g*") - 4 * energies(ethane(), "6-31g*")
+                + 3 * energies(methane(), "6-31g*"))
 h2_all, h1_all = formation(tz, branch)
 h2_sv, h1_sv = formation(sv, branch)
 H_CO2, H_CO = float(h2_all[0]), float(h1_all[0])
-stretched = (energies(linear_co2(R_CO2 + 0.01), "def2-svp")
-             - energies(diatomic("O", "O", R_O2 + 0.01), "def2-svp", 2))
+stretched = (energies(linear_co2(R_CO2 + 0.01), SV)
+             - energies(diatomic("O", "O", R_O2 + 0.01), SV, 2))
 geometry_shift = float((stretched - sv["CO2"] + sv["O2"])[0])
+unfitted = (unfitted_mp2(linear_co2(R_CO2), SV)
+            - unfitted_mp2(diatomic("O", "O", R_O2), SV, 2)
+            - 2 * unfitted_mp2(ethane(), SV) + 3 * unfitted_mp2(methane(), SV))
+fitting_shift = float(unfitted - (h2_sv[0] + branch[0]))
 
 assert abs(H_CO2 + 4) < 0.6 and abs(h2_all[1] + 4) < 0.6   # "roughly 4 eV"
-assert abs(h2_all[2] - h2_all[0]) < 0.05                   # integration grid
+assert abs(fitting_shift) < 0.05                           # own MP2 against library
 assert abs(h2_sv[0] - H_CO2) < 0.6                         # basis
-assert abs(branch_small[0] - branch[0]) < 0.2
+assert abs(branch_other[0] - branch[0]) < 0.2
 assert abs(geometry_shift) < 0.1
 assert H_CO > H_CO2 / 2                                    # CO never binds at 0 K
@@ -246,14 +283,14 @@
 print(f"Bond lengths CO2, O2, CO: {R_CO2}, {R_O2}, {R_CO} angstrom")
 print(f"Bond lengths CH, CC ethane, CC neopentane: {R_CH}, {R_ETHANE}, {R_NEO} angstrom")
-print(f"Branching energy b, PBE/def2-SVP: {branch[0]:.3f} eV")
-print(f"  change of b in the 6-31G basis: {branch_small[0] - branch[0]:+.3f} eV")
-print(f"H(CO2), PBE/def2-TZVP: {H_CO2:.2f} eV = {H_CO2 * sc.e * sc.N_A / 1000:.0f} kJ/mol")
-print(f"H(CO), PBE/def2-TZVP: {H_CO:.2f} eV")
+print(f"Branching energy b, MP2/def2-SVP: {branch[0]:.3f} eV")
+print(f"  change of b in the 6-31G* basis: {branch_other[0] - branch[0]:+.3f} eV")
+print(f"H(CO2), MP2/def2-TZVP: {H_CO2:.2f} eV = {H_CO2 * sc.e * sc.N_A / 1000:.0f} kJ/mol")
+print(f"H(CO), MP2/def2-TZVP: {H_CO:.2f} eV")
 print(f"H(CO2), def2-SVP: {h2_sv[0]:.2f} eV; TZVP minus SVP: {H_CO2 - h2_sv[0]:+.2f} eV")
 print(f"H(CO), TZVP minus SVP: {H_CO - h1_sv[0]:+.2f} eV")
-print(f"H(CO2), shift on finer grid: {h2_all[2] - h2_all[0]:+.4f} eV")
+print(f"H(CO2), shift without density fitting (b held): {fitting_shift:+.4f} eV")
 print(f"H(CO2), shift for CO2 and O2 bonds +0.01 angstrom: {geometry_shift:+.3f} eV")
-print(f"H(CO2), PBE0 on PBE orbitals: {h2_all[1]:.2f} eV")
-print(f"H(CO), PBE0 on PBE orbitals: {h1_all[1]:.2f} eV")
+print(f"H(CO2), scaled MP2 and Hartree-Fock: {h2_all[1]:.2f}, {h2_all[2]:.2f} eV")
+print(f"H(CO), scaled MP2 and Hartree-Fock: {h1_all[1]:.2f}, {h1_all[2]:.2f} eV")
 print(f"Model oxide H(MO2), H(MC): {H_OX}, {H_CARBIDE} eV")
 print(f"Model defect constants A, B: {A_METAL_SITE}, {B_OXYGEN_SITE} eV")
@@ -283,4 +320,4 @@
 print(f"log10 of O2 pressure in Torr, graphite with 760 Torr CO2: {log_p_coexist:.1f}")
 print(f"log10 of carbon overestimate by graphite reference, air: {overcount:.1f}")
-print(f"CO takeover temperature at 760 Torr, PBE and PBE0: {t_co[0]:.0f}, {t_co[1]:.0f} K")
+print(f"CO takeover temperature at 760 Torr, MP2 and scaled MP2: {t_co[0]:.0f}, {t_co[1]:.0f} K")
 print("success")
```

Output now:

```
Bond lengths CO2, O2, CO: 1.17, 1.22, 1.14 angstrom
Bond lengths CH, CC ethane, CC neopentane: 1.095, 1.53, 1.54 angstrom
Branching energy b, MP2/def2-SVP: -0.550 eV
  change of b in the 6-31G* basis: +0.020 eV
H(CO2), MP2/def2-TZVP: -4.25 eV = -410 kJ/mol
H(CO), MP2/def2-TZVP: -1.03 eV
H(CO2), def2-SVP: -4.13 eV; TZVP minus SVP: -0.12 eV
H(CO), TZVP minus SVP: -0.08 eV
H(CO2), shift without density fitting (b held): +0.0017 eV
H(CO2), shift for CO2 and O2 bonds +0.01 angstrom: +0.007 eV
H(CO2), scaled MP2 and Hartree-Fock: -4.56, -4.00 eV
H(CO), scaled MP2 and Hartree-Fock: -1.38, -1.56 eV
Model oxide H(MO2), H(MC): -10.0, -2.0 eV
Model defect constants A, B: 12.0, 6.0 eV
Graphite window in muO: -4.00 to -2.13 eV
CO line at the CO2-graphite corner: +1.10 eV
Pinned muO, muC with surplus carbon: -2.13, 0.00 eV
muO | muC bound | C_M | C_O | C_M graphite ref | C_O graphite ref (eV)
  0.00  -4.25   6.25  10.25   2.00   6.00
 -1.00  -2.25   6.25   7.25   4.00   5.00
 -2.13   0.00   6.25   3.87   6.25   3.87
 -3.00   0.00   8.00   3.00   8.00   3.00
 -4.00   0.00  10.00   2.00  10.00   2.00
 -4.50  -1.00  12.00   2.50  11.00   1.50
Largest deviation, linear program vs formulas: 4.0e-13 eV
Carbonate host H(MO), carbonation energy: -6.0, -1.0 eV
Carbonate host, muC bound at muO = 0: -5.25 eV
Rough quanta O2, CO2, CO: (0.2,), (0.08, 0.08, 0.17, 0.29), (0.27,) eV
Rough top quanta of solid carbon: (0.2, 0.2, 0.1) eV
Zero-point shift of H(CO2): +0.043 eV
Anneal: T = 1000 K, kT = 0.0862 eV, O2 160.0 Torr, CO2 0.3 Torr
g(O2) at 160.0 Torr: -2.232 eV
g(CO2) at 160.0 Torr: -2.175 eV
g(CO2) at 0.3 Torr: -2.716 eV
g(solid carbon): 0.050 eV
Bound from graphite at T, equal pressures: -4.25 eV
Bound from graphite at T, air: -4.79 eV
Pressure term kT ln(pCO2/pO2): -0.54 eV
CO bound at T, CO at 0.3 Torr: -2.62 eV
log10 of O2 pressure in Torr, graphite with 760 Torr CO2: -18.5
log10 of carbon overestimate by graphite reference, air: 24.1
CO takeover temperature at 760 Torr, MP2 and scaled MP2: 1123, 913 K
success
```
